# Exact tunnelling through a sech-squared channel barrier and its WKB limit: a program that tests the result

```python
"""Transmission through the barrier V(x) = V0 sech^2(x/a).

Result under test, with z = x/a, kappa = a sqrt(2 m E)/hbar,
g = a sqrt(2 m V0)/hbar, beta = sqrt(g^2 - 1/4):
    T = sinh^2(pi kappa) / (sinh^2(pi kappa) + cosh^2(pi beta)),
and its limit T_WKB = exp(-2 pi (g - kappa)), valid when g, kappa and
g - kappa are all large.  The independent road is direct numerical
integration of the Schroedinger equation.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.special import gamma, expit

Z_FAR = 18.0  # scaled distance at which the potential is flat


def integrate_wave(q_squared, k_right, z_stop):
    """Integrate psi'' = -q_squared psi leftward from a unit outgoing wave."""
    start = np.exp(1j * k_right * Z_FAR)
    solution = solve_ivp(lambda z, y: [y[1], -q_squared(z) * y[0]],
                         (Z_FAR, z_stop),
                         np.array([start, 1j * k_right * start]),
                         method="DOP853", rtol=1e-11, atol=1e-12)
    assert solution.success
    return solution.y[:, -1]


def amplitudes(q_squared, k_left, k_right):
    """Incident and reflected amplitudes for unit transmitted amplitude."""
    psi, slope = integrate_wave(q_squared, k_right, -Z_FAR)
    phase = np.exp(1j * k_left * Z_FAR)
    incident = 0.5 * (psi + slope / (1j * k_left)) * phase
    reflected = 0.5 * (psi - slope / (1j * k_left)) / phase
    return incident, reflected


def sech2_q_squared(g, kappa):
    return lambda z: kappa**2 - g**2 / math.cosh(z)**2


def numerical_T(g, kappa):
    incident, _ = amplitudes(sech2_q_squared(g, kappa), kappa, kappa)
    return 1 / abs(incident)**2


def beta_of(g):
    return np.sqrt(complex(g**2 - 0.25))


def exact_T(g, kappa):
    s2 = np.sinh(np.pi * kappa)**2
    return s2 / (s2 + (np.cosh(np.pi * beta_of(g))**2).real)


def wkb_T(g, kappa):
    return np.exp(-2 * np.pi * (g - kappa))


def power_series(A, B, C, u):
    """Hypergeometric function by its defining sum, |u| < 1."""
    term, total = 1.0 + 0j, 1.0 + 0j
    for n in range(250):
        term *= (A + n) * (B + n) / ((C + n) * (n + 1)) * u
        total += term
    return total


def incident_formula(g, kappa):
    b = beta_of(g)
    return (gamma(1 - 1j * kappa) * gamma(-1j * kappa)
            / (gamma(0.5 - 1j * kappa - 1j * b)
               * gamma(0.5 - 1j * kappa + 1j * b)))


# --- Euler integral: against the power series, and its value at u = 1
y_grid = np.linspace(-130, 130, 13001)
t, one_minus_t = expit(y_grid), expit(-y_grid)


def euler_integral(A, B, C, u):
    integrand = (t**B * one_minus_t**(C - B)
                 * ((1 - u) * t + one_minus_t)**(-A))
    return (gamma(C) / (gamma(B) * gamma(C - B))
            * trapezoid(integrand, y_grid))


kappa_complex = 1.2 + 0.3j
A2, B2 = 0.5 + 1j * beta_of(2.0), 0.5 - 1j * beta_of(2.0)
C2 = 1 - 1j * kappa_complex
inside = power_series(A2, B2, C2, 0.4)
assert abs(euler_integral(A2, B2, C2, 0.4) / inside - 1) < 1e-8
at_one = euler_integral(A2, B2, C2, 1.0)
assert abs(at_one / incident_formula(2.0, kappa_complex) - 1) < 1e-8

# --- wave function, amplitudes and transmission against integration
worst = 0.0
for g, kappa in [(0.3, 0.4), (1.5, 0.8), (2.5, 1.7), (4.0, 3.0), (2.0, 2.6)]:
    b = beta_of(g)
    psi_zero = integrate_wave(sech2_q_squared(g, kappa), kappa, 0.0)[0]
    series = power_series(0.5 + 1j * b, 0.5 - 1j * b, 1 - 1j * kappa, 0.5)
    assert abs(psi_zero / series - 1) < 1e-7
    inc, ref = amplitudes(sech2_q_squared(g, kappa), kappa, kappa)
    ref_formula = -1j * np.cosh(np.pi * b) / np.sinh(np.pi * kappa)
    assert abs(inc / incident_formula(g, kappa) - 1) < 1e-7
    assert abs(ref / ref_formula - 1) < 1e-7
    assert abs(abs(inc)**2 - abs(ref)**2 - 1) < 1e-5
    worst = max(worst, abs(exact_T(g, kappa) * abs(inc)**2 - 1))
assert worst < 1e-7


# --- WKB action between the turning points, by quadrature
def action(g, kappa, correction=lambda excess: 1.0):
    z_turn = math.acosh(g / kappa)

    def integrand(z):
        excess = max(0.0, g**2 / math.cosh(z)**2 - kappa**2)
        return math.sqrt(excess * correction(excess))
    return 2 * quad(integrand, 0, z_turn, epsabs=1e-10, limit=200)[0]


for g, kappa in [(2.0, 0.5), (5.0, 3.0)]:
    assert abs(action(g, kappa) - np.pi * (g - kappa)) < 1e-6

# --- approach to the limit at fixed E/V0 = 0.36, from integration
limit_logs = {g: math.log(numerical_T(g, 0.6 * g) / wkb_T(g, 0.6 * g))
              for g in (2.0, 4.0, 8.0)}
assert abs(limit_logs[8.0] / (np.pi / 32) - 1) < 0.005
assert abs(limit_logs[4.0] / limit_logs[8.0] - 2) < 0.02

# --- failure of the exponential near zero energy although g is large
edge_ratio = numerical_T(4.0, 0.05) / wkb_T(4.0, 0.05)
assert edge_ratio < 0.2
edge_growth = numerical_T(4.0, 0.02) / numerical_T(4.0, 0.01)
assert abs(edge_growth - 4) < 0.02  # doubling k: T proportional to E

# --- worked example: short silicon channel, rough typical parameters
V0, a_nm, mass, E0 = 0.30, 3.0, 0.19, 0.10  # eV, nm, electron masses, eV
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
scale = mass * a_nm**2 / hbar2_2m  # 1/eV
g0, k0 = math.sqrt(scale * V0), math.sqrt(scale * E0)
b0 = beta_of(g0).real
T0, W0 = exact_T(g0, k0), wkb_T(g0, k0)
T0_numeric = numerical_T(g0, k0)
assert abs(T0_numeric / T0 - 1) < 1e-7
factor_height = math.exp(2 * np.pi * (g0 - b0))
factor_edge = (1 - math.exp(-2 * np.pi * k0))**2
factor_top = 1 / (1 + math.exp(-2 * np.pi * (b0 - k0)))
factor_sum = 1 / (1 + math.exp(-2 * np.pi * (b0 + k0)))
product = factor_height * factor_edge * factor_top * factor_sum
assert abs(product / (T0_numeric / W0) - 1) < 1e-7
top_numeric = numerical_T(g0, g0)
assert abs(top_numeric - exact_T(g0, g0)) < 1e-7
half_z = math.acosh(math.sqrt(2))

# --- neglected: drain drop, with the barrier top held at V0
drop = 0.50  # eV
S = ((math.sqrt(V0) + math.sqrt(V0 + drop)) / 2)**2


def biased_V(z):
    return S / np.cosh(z)**2 - drop * (1 + np.tanh(z)) / 2


z_fine = np.linspace(-8, 8, 160001)
assert abs(biased_V(z_fine).max() - V0) < 1e-6
k_drain = math.sqrt(scale * (E0 + drop))
inc, ref = amplitudes(lambda z: scale * (E0 - biased_V(z)), k0, k_drain)
flux_ratio = k_drain / k0
assert abs(abs(inc)**2 - abs(ref)**2 - flux_ratio) < 1e-4
T_biased = flux_ratio / abs(inc)**2
field_zero = np.abs(np.gradient(V0 / np.cosh(z_fine)**2, z_fine)).max()
field_bias = np.abs(np.gradient(biased_V(z_fine), z_fine)).max()
to_MV_cm = 10 / a_nm  # eV per unit z -> MV/cm

# --- neglected: flatter barrier of equal height and half-height width
inc, _ = amplitudes(
    lambda z: scale * (E0 - V0 * math.exp(-math.log(2) * (z / half_z)**4)),
    k0, k0)
T_flat = 1 / abs(inc)**2

# --- neglected: heavy mass and nonparabolic band
heavy = 0.92
stretch = math.sqrt(heavy / mass)
T_heavy = exact_T(g0 * stretch, k0 * stretch)
alpha = 0.5  # 1/eV
action_np = action(g0, k0, lambda excess: 1 - alpha * excess / scale)
np_factor = math.exp(2 * (action(g0, k0) - action_np))

# --- neglected: thermal emission, one mode fed by a degenerate source
mu = 0.05  # eV, source Fermi level above its band edge


def thermal_currents(temperature):
    kT = const.k * temperature / const.e
    low = np.linspace(1e-9, V0, 20001)
    high = np.linspace(V0, V0 + 40 * kT, 20001)
    f_low, f_high = expit((mu - low) / kT), expit((mu - high) / kT)
    below = trapezoid(exact_T(g0, np.sqrt(scale * low)) * f_low, low)
    above = trapezoid(exact_T(g0, np.sqrt(scale * high)) * f_high, high)
    classical = kT * math.log1p(math.exp((mu - V0) / kT))
    assert abs(trapezoid(f_high, high) / classical - 1) < 1e-5
    return below / (below + above), (below + above) / classical


gap = 1.1  # eV, rough silicon gap

print(f"largest relative error of exact T in tests: {worst:.1e}")
for g, value in limit_logs.items():
    print(f"E/V0=0.36, g={g:.0f}: ln(T/T_WKB)={value:.5f}, "
          f"pi/(4g)={np.pi / (4 * g):.5f}")
print(f"g=4, kappa=0.05: T/T_WKB = {edge_ratio:.4f}")
print(f"g=4, T(kappa=0.02)/T(kappa=0.01) = {edge_growth:.4f}")
print(f"barrier height V0 = {V0:.2f} eV")
print(f"barrier length a = {a_nm:.1f} nm")
print(f"full width at half height = {2 * half_z * a_nm:.3f} nm")
print(f"transport mass = {mass:.2f} electron masses")
print(f"energy E = {E0:.2f} eV")
print(f"hbar^2/(2 m_e) = {hbar2_2m:.6f} eV nm^2")
print(f"g = {g0:.5f}, kappa = {k0:.5f}, beta = {b0:.5f}")
print(f"WKB exponent 2 pi (g-kappa) = {2 * np.pi * (g0 - k0):.4f}")
print(f"T exact formula = {T0:.5e}")
print(f"T numerical integration = {T0_numeric:.5e}")
print(f"T WKB = {W0:.5e}")
print(f"T/T_WKB = {T0 / W0:.5f}")
print(f"factor exp(2 pi (g-beta)) = {factor_height:.5f}")
print(f"factor (1-exp(-2 pi kappa))^2 = {factor_edge:.7f}")
print(f"factor 1/(1+exp(-2 pi (beta-kappa))) = {factor_top:.7f}")
print(f"1 - factor with beta+kappa = {1 - factor_sum:.1e}")
for energy in (0.001, 0.01, 0.05, 0.10, 0.20, 0.25, 0.30):
    k = math.sqrt(scale * energy)
    T, W = exact_T(g0, k), wkb_T(g0, k)
    print(f"E={energy:.3f} eV: T={T:.4e}, T_WKB={W:.4e}, ratio={T / W:.4f}")
print(f"T at barrier top, numerical = {top_numeric:.5f}")
print(f"drain drop = {drop:.2f} eV, sech^2 strength = {S:.4f} eV")
print(f"T with drain drop = {T_biased:.4e}, "
      f"ratio to unbiased = {T_biased / T0:.3f}")
print(f"T flatter barrier = {T_flat:.4e}, ratio = {T_flat / T0:.3f}")
print(f"T with mass {heavy:.2f} electron masses = {T_heavy:.3e}")
print(f"nonparabolicity {alpha:.1f} /eV: WKB T times {np_factor:.3f}")
print(f"source Fermi level = {mu:.2f} eV above band edge")
for temperature in (300, 77):
    fraction, enhancement = thermal_currents(temperature)
    print(f"{temperature} K: current share from E<V0 = {fraction:.6f}")
    print(f"{temperature} K: total/classical emission = {enhancement:.4g}")
print(f"peak field, unbiased = {field_zero * to_MV_cm:.3f} MV/cm")
print(f"peak field, biased = {field_bias * to_MV_cm:.3f} MV/cm")
print(f"rough silicon gap = {gap:.1f} eV")
print(f"energy drop, barrier top to drain = {V0 + drop:.2f} eV")
print(f"margin to pair creation and band-to-band = "
      f"{gap - V0 - drop:.2f} eV")
print("no test failed")
```

It prints:

```
largest relative error of exact T in tests: 1.2e-11
E/V0=0.36, g=2: ln(T/T_WKB)=0.38824, pi/(4g)=0.39270
E/V0=0.36, g=4: ln(T/T_WKB)=0.19707, pi/(4g)=0.19635
E/V0=0.36, g=8: ln(T/T_WKB)=0.09827, pi/(4g)=0.09817
g=4, kappa=0.05: T/T_WKB = 0.0885
g=4, T(kappa=0.02)/T(kappa=0.01) = 4.0039
barrier height V0 = 0.30 eV
barrier length a = 3.0 nm
full width at half height = 5.288 nm
transport mass = 0.19 electron masses
energy E = 0.10 eV
hbar^2/(2 m_e) = 0.038100 eV nm^2
g = 3.66942, kappa = 2.11854, beta = 3.63519
WKB exponent 2 pi (g-kappa) = 9.7445
T exact formula = 7.26765e-05
T numerical integration = 7.26765e-05
T WKB = 5.86186e-05
T/T_WKB = 1.23982
factor exp(2 pi (g-beta)) = 1.23991
factor (1-exp(-2 pi kappa))^2 = 0.9999967
factor 1/(1+exp(-2 pi (beta-kappa))) = 0.9999273
1 - factor with beta+kappa = 2.2e-16
E=0.001 eV: T=2.4666e-10, T_WKB=3.6742e-10, ratio=0.6713
E=0.010 eV: T=7.8625e-09, T_WKB=6.5338e-09, ratio=1.2033
E=0.050 eV: T=1.4728e-06, T_WKB=1.1880e-06, ratio=1.2397
E=0.100 eV: T=7.2677e-05, T_WKB=5.8619e-05, ratio=1.2398
E=0.200 eV: T=1.7710e-02, T_WKB=1.4541e-02, ratio=1.2180
E=0.250 eV: T=1.4261e-01, T_WKB=1.3415e-01, ratio=1.0631
E=0.300 eV: T=5.5355e-01, T_WKB=1.0000e+00, ratio=0.5536
T at barrier top, numerical = 0.55355
drain drop = 0.50 eV, sech^2 strength = 0.5199 eV
T with drain drop = 7.2308e-04, ratio to unbiased = 9.949
T flatter barrier = 9.0511e-05, ratio = 1.245
T with mass 0.92 electron masses = 5.370e-10
nonparabolicity 0.5 /eV: WKB T times 1.405
source Fermi level = 0.05 eV above band edge
300 K: current share from E<V0 = 0.880729
300 K: total/classical emission = 6.118
77 K: current share from E<V0 = 1.000000
77 K: total/classical emission = 9.709e+10
peak field, unbiased = 0.770 MV/cm
peak field, biased = 1.925 MV/cm
rough silicon gap = 1.1 eV
energy drop, barrier top to drain = 0.80 eV
margin to pair creation and band-to-band = 0.30 eV
no test failed
```
